# Why the Two-Dimensional Thomas-Fermi Screening Length Does Not Depend on Density

A thin Ga₂O₃ layer between (Al,Ga)₂O₃ barriers holds a sheet of mobile electrons. Suppose the sheet density is raised from \(2\times10^{12}\) to \(5\times10^{12}\ \mathrm{cm^{-2}}\). There are now two and a half times as many electrons to gather around a charged impurity, and one might expect the impurity to be screened over a shorter distance. In a bulk crystal the Thomas-Fermi length does shrink when the density rises. In the sheet, for independent electrons in one parabolic subband at zero temperature, it stays where it was.

## The model and its response

The electrons move freely in a plane and have no thickness across it. They have an isotropic parabolic mass \(m\), two spin states and one valley, and sit in a uniform medium of static dielectric constant \(\kappa\). Gaussian units are used. The electron charge is \(-e\) with \(e>0\), and \(\phi\) is the electric potential, so an electron has potential energy \(-e\phi\).

Let \(\mu(n)\) be the chemical potential of a uniform gas of density \(n\), measured from the subband bottom. If \(\phi\) varies slowly on the scale of the Fermi wavelength, each small region behaves as a uniform gas. In equilibrium no region can gain energy by passing electrons to another, so

\[
\mu(n(\mathbf r))-e\phi(\mathbf r)=\text{constant}.
\]

For a small disturbance \(\delta n\) this gives \((d\mu/dn)\,\delta n=e\phi\), or

\[
\delta n=D\,e\phi,\qquad D\equiv\frac{dn}{d\mu}.
\]

The density has entered through \(D\) alone. What matters is how many electrons can be added per unit rise of the chemical potential, not how many are already there. Electrons deep in the Fermi sea have no empty states nearby.

## From response to length

Take a charge density \(\rho\,e^{i\mathbf q\cdot\mathbf r}\) on the plane \(z=0\). Poisson's equation, \(-\kappa\nabla^2\phi=4\pi\rho_{\rm total}\), gives each three-dimensional Fourier component as \(4\pi\rho/[\kappa(q^2+k_z^2)]\). The potential on the plane is the sum over \(k_z\):

\[
\phi(q)=\frac{4\pi\rho}{\kappa}\int_{-\infty}^{\infty}\frac{dk_z}{2\pi}\,\frac{1}{q^2+k_z^2}
=\frac{4\pi\rho}{\kappa}\,\frac{1}{2\pi}\,\frac{\pi}{q}=\frac{2\pi\rho}{\kappa q}.
\]

Off the plane the potential obeys Laplace's equation and decays as \(e^{-q|z|}\).

The charge is the external part plus the induced part, \(\rho=\rho_{\rm ext}-e\,\delta n=\rho_{\rm ext}-e^2D\phi\). Inserting this and collecting \(\phi\),

\[
\phi\left(1+\frac{2\pi e^2D}{\kappa q}\right)=\frac{2\pi\rho_{\rm ext}}{\kappa q}
\quad\Longrightarrow\quad
\phi=\frac{2\pi\rho_{\rm ext}}{\kappa\,(q+q_s)},\qquad q_s=\frac{2\pi e^2D}{\kappa}.
\]

The screening length of the sheet is defined as \(\lambda_2=1/q_s\).

In bulk the potential of a charge wave is \(4\pi\rho/(\kappa q^2)\), and the same substitution gives

\[
\phi=\frac{4\pi\rho_{\rm ext}}{\kappa\,(q^2+q_{TF}^2)},\qquad q_{TF}^2=\frac{4\pi e^2D}{\kappa},\qquad \lambda_3=\frac1{q_{TF}}.
\]

The two formulas contain different powers of the length, but each contains the density through \(D\) alone. The question is now one of counting states.

## Why the count is constant

In a large periodic box the allowed wavevectors have density \(1/(2\pi)^2\) per unit area of the box, and each holds two electrons. A filled disc of radius \(k_F\) gives

\[
n=\frac{2\,\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad
E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2}{m}\,n .
\]

At zero temperature \(\mu=E_F\), which is proportional to \(n\), so

\[
D=\frac{m}{\pi\hbar^2},\qquad
q_s=\frac{2\pi e^2}{\kappa}\,\frac{m}{\pi\hbar^2}=\frac{2me^2}{\kappa\hbar^2}=\frac2a,\qquad
\boxed{\lambda_2=\frac a2},\qquad a=\frac{\kappa\hbar^2}{me^2}.
\]

Here \(a\) is the effective Bohr radius, which contains no density.

The cancellation shows when \(D\) is written as \((dn/dk_F)/(dE_F/dk_F)\). The numerator, \(k_F/\pi\), is proportional to the circumference of the Fermi circle: a larger circle has more states along its edge. The denominator, \(\hbar^2k_F/m\), is proportional to the Fermi velocity: at a larger radius, a given rise in energy moves the edge outward by less. Both grow as \(k_F\).

In three dimensions a filled sphere gives \(n=2(4\pi k_F^3/3)/(2\pi)^3=k_F^3/(3\pi^2)\), so \(dn/dk_F=k_F^2/\pi^2\). The velocity factor is unchanged, but the Fermi surface now grows as \(k_F^2\), and one power survives:

\[
D=\frac{mk_F}{\pi^2\hbar^2},\qquad
q_{TF}^2=\frac{4\pi e^2}{\kappa}\,\frac{mk_F}{\pi^2\hbar^2}=\frac{4k_F}{\pi a},\qquad
\lambda_3=\sqrt{\frac{\pi a}{4k_F}} .
\]

Since \(k_F\propto n^{1/3}\), \(\lambda_3\propto n^{-1/6}\).

Two dimensions are not sufficient by themselves. For a band \(E\propto k^p\) in \(d\) dimensions, the surface grows as \(k_F^{d-1}\) and the velocity as \(k_F^{p-1}\), so \(D\propto k_F^{d-p}\). The independence needs \(d=p\). A linear band in two dimensions has \(D\propto k_F\), and its screening length falls as \(1/k_F\). A quartic band has \(D\propto k_F^{-2}\), and its length grows with density.

## Numbers for an oxide well

Take \(m=0.28\) free-electron masses and \(\kappa=10\), rough values for Ga₂O₃. Then \(a=1.890\) nm and

\[
\lambda_2=\frac{1.890\ \mathrm{nm}}{2}=0.945\ \mathrm{nm}=9.45\ \text{Å}.
\]

Counting the box states in a narrow energy window around \(E_F\), without using the formula for \(D\), gives 0.945 nm at both sheet densities.

For comparison, keep \(m\) and \(\kappa\) fixed and raise a bulk density by the same factor of 2.5, from \(4\times10^{18}\) to \(1\times10^{19}\ \mathrm{cm^{-3}}\). The length falls from 1.739 to 1.492 nm, a ratio of \(2.5^{-1/6}=0.858\). The contrast is between a constant and a weak power law.

## What kind of length it is

In bulk, \(\lambda_3\) is a decay length: \(\phi\propto e^{-r/\lambda_3}/r\) satisfies \(\nabla^2\phi=\phi/\lambda_3^2\) away from the charge. The sheet is different. For a point charge \(Ze\) in the plane, taken as weak enough for the linear response to hold, \(\rho_{\rm ext}(q)=Ze\), and the angular part of the inverse transform gives a Bessel function:

\[
\phi(r)=\frac{Ze}{\kappa}\int_0^\infty dq\,\frac{q\,J_0(qr)}{q+q_s}
=\frac{Ze}{\kappa}\int_0^\infty dq\,J_0(qr)\left[1-\frac{q_s}{q+q_s}\right].
\]

Write \(1/(q+q_s)=\int_0^\infty ds\,e^{-(q+q_s)s}\). The integral \(\int_0^\infty dq\,J_0(qr)e^{-qs}\) is the potential of a unit charge at height \(s\) above its plane, because each component decays as \(e^{-qs}\). It therefore equals \(1/\sqrt{r^2+s^2}\), and \(1/r\) for \(s\to0\). Hence

\[
\phi(r)=\frac{Ze}{\kappa}\left[\frac1r-q_s\int_0^\infty ds\,\frac{e^{-q_ss}}{\sqrt{r^2+s^2}}\right].
\]

Since \(-q_se^{-q_ss}\) is the derivative of \(e^{-q_ss}\), integration by parts produces a boundary term \(-1/r\), which cancels the first term:

\[
\phi(r)=\frac{Ze}{\kappa}\int_0^\infty ds\,\frac{s\,e^{-q_ss}}{(r^2+s^2)^{3/2}}
\;\longrightarrow\;\frac{Ze}{\kappa q_s^2r^3}\qquad(r\gg\lambda_2).
\]

In the limit, the exponential confines \(s\) to values much smaller than \(r\), and \(\int_0^\infty s\,e^{-q_ss}ds=1/q_s^2\). The decay is a power law. At \(r=10\) nm the Thomas-Fermi potential is 0.0083 of the unscreened one; the tail formula gives \((0.945/10)^2=0.0089\), about 7% above the full Thomas-Fermi value.

## Where density re-enters: short wavelengths

Thomas-Fermi theory assumes a slow disturbance. To see how slow, let a weak potential energy \(U\cos(\mathbf q\cdot\mathbf r)\) act on plane waves with energies \(E_k=\hbar^2k^2/2m\). To first order, state \(\mathbf k\) acquires amplitudes \(-(U/2)/(E_{\mathbf k\pm\mathbf q}-E_k)\) of the states \(\mathbf k\pm\mathbf q\). Each amplitude \(c\) adds \(2c\cos(\mathbf q\cdot\mathbf r)\) to the relative density of that state. The two signs contribute equally after summing over the disc, and spin gives another 2. The response \(\chi=-\delta n/U\), which replaces \(D\), is

\[
\chi(q)=4\,\mathrm P\!\!\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,\frac{1}{E_{\mathbf k+\mathbf q}-E_k},
\qquad
E_{\mathbf k+\mathbf q}-E_k=\frac{\hbar^2q}{2m}\,(q+2k\cos\theta).
\]

The principal value P is allowed because transitions between two occupied states cancel in pairs.

With \(t=\tan(\theta/2)\), the angular integral becomes

\[
\int_0^{2\pi}\!\frac{d\theta}{q+2k\cos\theta}=\int_{-\infty}^{\infty}\!\frac{2\,dt}{(q+2k)+(q-2k)t^2}.
\]

For \(q>2k\) this is \(2\pi/\sqrt{q^2-4k^2}\). For \(q<2k\) the integrand is proportional to \(1/(c^2-t^2)\), with \(c^2=(2k+q)/(2k-q)\). Its antiderivative \((1/2c)\ln|(c+t)/(c-t)|\) vanishes at both infinities, and its divergences at \(t=\pm c\) cancel in the principal value, so the integral is zero. In this principal-value sum, states with \(k>q/2\) therefore contribute nothing. The split depends on the bookkeeping: if the cancelling occupied-to-occupied terms are dropped and only transitions into empty states are kept, the total is the same, but at small \(q\) it comes entirely from electrons near the Fermi circle. With \(K\) the smaller of \(k_F\) and \(q/2\),

\[
\chi=\frac{4m}{\pi\hbar^2q}\int_0^K\!\frac{k\,dk}{\sqrt{q^2-4k^2}}
=\frac{m}{\pi\hbar^2}\left[1-\sqrt{1-\frac{4K^2}{q^2}}\,\right].
\]

For \(q\le2k_F\), \(K=q/2\) and \(\chi=D\): the Thomas-Fermi response holds over this whole range, within linear response of independent electrons. Adding electrons at the edge of the disc changes nothing at such \(q\). For \(q>2k_F\) the response falls below \(D\).

This changes the distant potential of a point charge. Just above \(2k_F\) the response drops as \(\sqrt{q-2k_F}\). In the integral over \(q\), such a term gives an oscillation of wavenumber \(2k_F\) with a factor \(r^{-3/2}\), and \(J_0(qr)\) supplies another \(r^{-1/2}\). At zero temperature the potential therefore has an oscillating part falling as \(1/r^2\), which outlasts the \(1/r^3\) tail of Thomas-Fermi theory. For the oxide numbers it already dominates at 10 nm: with the full response the potential there is about \(-0.024\) of the unscreened one at the lower density and \(+0.034\) at the higher, against the Thomas-Fermi 0.0083.

The constant length thus comes with a density-dependent range of validity. At \(2\times10^{12}\ \mathrm{cm^{-2}}\), or 0.02 nm⁻², \(k_F=\sqrt{2\pi\times0.02}=0.354\) nm⁻¹. Then \(2k_F=0.709\) nm⁻¹ lies below \(q_s=1.058\) nm⁻¹, and the response at \(q=q_s\) is just 0.258 of \(D\). At \(5\times10^{12}\ \mathrm{cm^{-2}}\), \(2k_F=1.121\) nm⁻¹ and the full response is available there. More electrons do improve the screening of sharp features, while the long-wave limit stays fixed.

## Heat and a second subband

At temperature \(T\), integrating the Fermi function over the constant \(D\) gives \(n=Dk_BT\ln(1+e^{\mu/k_BT})\). Since \(n=DE_F\), this means \(1+e^{\mu/k_BT}=e^{E_F/k_BT}\). Differentiating,

\[
\frac{dn}{d\mu}=D\,\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}
=D\left(1-\frac1{1+e^{\mu/k_BT}}\right)=D\left(1-e^{-E_F/k_BT}\right).
\]

For \(E_F\gg k_BT\) the constant returns. For \(E_F\ll k_BT\), expanding the exponential gives \(DE_F/k_BT=n/k_BT\): every electron responds, and the length becomes \(\kappa k_BT/(2\pi e^2n)\), inversely proportional to density.

At 300 K, \(k_BT=25.85\) meV. The two densities have \(E_F=17.1\) and 42.7 meV, so the factors are 0.484 and 0.809. The lengths are \(0.945/0.484=1.95\) nm and \(0.945/0.809=1.17\) nm. These values count one subband; thermal occupation of the second subband of the 4 nm well described below lowers them to about 1.94 and 1.14 nm. At room temperature this sheet has a clearly density-dependent screening length.

A second occupied parabolic subband adds its own \(m/(\pi\hbar^2)\). If both subbands are treated as lying in the same thin sheet, \(D\) doubles and the length drops to \(a/4\). For a well 4 nm wide with 0.4 eV barriers, and with the electrons' own electrostatic potential included to first order, filling starts near \(1.2\times10^{13}\ \mathrm{cm^{-2}}\), above both densities used here. A self-consistent potential leaves this value nearly unchanged for donors placed symmetrically; with all donors at one edge of the well it rises to about \(1.7\times10^{13}\ \mathrm{cm^{-2}}\).

## Exchange

So far \(\mu(n)\) has been purely kinetic. Exchange lowers the energy by \(2\pi e^2/\kappa q\), divided by the area of the box, for each pair of parallel-spin electrons whose wavevectors differ by \(\mathbf q\). The number of such pairs is set by the overlap area \(A(q)\) of two Fermi discs displaced by \(q\). With a factor ½ for double counting and 2 for spin, the exchange energy per area is

\[
\mathcal E_x=-\int\!\frac{d^2q}{(2\pi)^2}\,\frac{2\pi e^2}{\kappa q}\,\frac{A(q)}{(2\pi)^2}
=-\frac{e^2}{4\pi^2\kappa}\int_0^{2k_F}\!A(q)\,dq .
\]

Cut the discs into strips parallel to \(\mathbf q\). A strip at height \(y\) has length \(L=2\sqrt{k_F^2-y^2}\) and overlaps its displaced copy over \(L-q\) while \(q<L\). Integrating over \(q\) gives \(L^2/2=2(k_F^2-y^2)\), and then over \(y\) gives \(8k_F^3/3\). Thus \(\mathcal E_x=-2e^2k_F^3/(3\pi^2\kappa)\).

From \(n=k_F^2/2\pi\), \(d/dn=(\pi/k_F)\,d/dk_F\). Applying this twice,

\[
\mu_x=-\frac{2e^2k_F}{\pi\kappa},\qquad \frac{d\mu_x}{dn}=-\frac{2e^2}{\kappa k_F}.
\]

Since \(\lambda_2=(\kappa/2\pi e^2)\,d\mu/dn\), exchange multiplies it by \(1+D\,d\mu_x/dn\):

\[
\lambda_2=\frac a2\left(1-\frac{2}{\pi k_Fa}\right).
\]

The density has returned through the ratio of \(a\) to the electron spacing. The correction fades at high density, but here it is large: with equal numbers of both spins, as assumed throughout, the factor is \(1-2/(\pi\times0.354\times1.890)=0.05\) at the lower density and 0.40 at the higher. A value so near zero shows that the bare length cannot be trusted quantitatively there. Even its sign is not settled by exchange alone: adding correlation from a quantum Monte Carlo fit lowers the two factors to about \(-0.04\) and 0.37.

The strict sheet exaggerates the effect. In a real well, charges at heights \(z\) and \(z'\) interact through \(e^{-q|z-z'|}/q\) instead of \(1/q\). Averaging over the ground state of the empty well, held fixed as the density varies, raises the factors to 0.43 and 0.71; a self-consistent well state shifts these and the form factors below by up to about 0.015. In the screening formula the potential of the external charge must be averaged over the well state too, and \(q_s\) is multiplied by the same factor as the interaction between electrons. This factor tends to 1 as \(q\to0\), leaving the long-wave limit alone, but equals 0.70 and 0.59 at \(q=k_F\) for the two densities.

## The model beside a real well

Modulation-doped (Al,Ga)₂O₃/Ga₂O₃ structures hold sheet densities of roughly a few \(10^{12}\ \mathrm{cm^{-2}}\), so the example lies in their range; a 4 nm well with barriers on both sides is a thin, strongly confined case. Several assumptions fail here. The length \(a/2\) is smaller than the well width, so the potential of the strict sheet is unreliable at distances comparable with that width. Thickness also changes the coefficient of the distant \(1/r^3\) tail, because that tail comes from the first correction in \(q\) to the long-wave limit, not from the limit itself. A singly charged impurity is not a small disturbance either: about a nanometre from it, the linear formula for the strict sheet gives an induced density comparable with, or larger than, the density already there. Independent electrons and zero temperature are poor assumptions as well. At \(2\times10^{12}\ \mathrm{cm^{-2}}\), exchange with the real thickness shortens 0.945 nm to about 0.4 nm at zero temperature, while heating to 300 K without exchange lengthens it to about 2 nm. These are separate estimates and should not be multiplied together. Correlation, disorder, mass anisotropy and the dielectric mismatch at the barriers are left out. The departure of the band from a parabola is minor: in a two-band estimate with a 4.8 eV gap, \(D\) changes by about 1% between the two densities. For this material \(a/2\) is a baseline set by band structure and dielectric constant, not a prediction of a measured length. In other materials it becomes a better guide when \(k_Fa\gg1\), \(E_F\gg k_BT\) and one subband is filled, for weak disturbances long compared with both \(1/k_F\) and the well width. The well used here does not reach the first condition: \(k_Fa\) is only about 1.6 to 1.9, depending on where the donors sit, when the second subband starts to fill. The remaining figures are in the numerical output.

## Computed results

```
mass 0.28 m_e, kappa 10.0, T 300.0 K
well 4.0 nm, barrier 0.4 eV, gap 4.8 eV
effective Bohr radius a = 1.890 nm
2D density of states = 1.170e+11 cm^-2 meV^-1
2D screening length a/2 = 0.945 nm = 9.45 angstrom
2D screening wavenumber qs = 1.058 nm^-1
counted: 2D, E~k^2: D ~ kF^(0.000)
counted: 3D, E~k^2: D ~ kF^(1.000)
counted: 2D, E~k^1: D ~ kF^(1.000)
counted: 2D, E~k^4: D ~ kF^(-2.000)
2D n=2.0e+12 cm^-2: counted length 0.945 nm
2D n=5.0e+12 cm^-2: counted length 0.945 nm
3D n=4.0e+18 cm^-3: counted 1.739, formula 1.739 nm
3D n=1.0e+19 cm^-3: counted 1.492, formula 1.492 nm
3D length ratio, dense/dilute = 0.858
TF potential/bare potential at 10 nm = 0.00833
same from the 1/r^3 tail = 0.00893
well levels = 49.8, 192.1 meV
second subband fills near 1.16e+13 cm^-2
counted D with two subbands / D with one = 2.000
--- n = 2.0e+12 cm^-2
E_F = 17.1 meV, subband gap = 134.9 meV
kF = 0.354, 2kF = 0.709 nm^-1
Lindhard response/D at q=qs: 0.258
form factor at q=kF: 0.702
300 K: dn/dmu over D = 0.484, length = 1.953 nm
300 K: second/first subband population = 0.0077
exchange factor on length, strict sheet = 0.050
exchange factor on length, real thickness = 0.429
field at well edge = 0.181 MV/cm
--- n = 5.0e+12 cm^-2
E_F = 42.7 meV, subband gap = 123.9 meV
kF = 0.560, 2kF = 1.121 nm^-1
Lindhard response/D at q=qs: 1.000
form factor at q=kF: 0.590
300 K: dn/dmu over D = 0.809, length = 1.169 nm
300 K: second/first subband population = 0.0208
exchange factor on length, strict sheet = 0.399
exchange factor on length, real thickness = 0.711
field at well edge = 0.452 MV/cm
---
non-parabolic change of D between densities = 1.04 %
kT at 300 K = 25.85 meV
```
